**Mean-square slope of a rough interface: finite or divergent**

For a surface height $h$ with spectrum $S(q)$, the mean-square slope is $(1/2\pi)\int q^3S(q)\,dq$. With exponential correlation $\Delta^2e^{-r/\Lambda}$, rms height $\Delta$, correlation length $\Lambda$ and cutoff $Q$, it equals $(\Delta/\Lambda)^2[\sqrt{1+X^2}+1/\sqrt{1+X^2}-2]$, where $X=Q\Lambda$, and for large $X$ it grows linearly with $Q$. The program asserts that the exponential and Gaussian spectra agree with direct quadrature of their correlation functions, and that the cutoff formula agrees with numerical integration. It also asserts the height-difference relation, the line-profile formula and the contrast between linear growth and Gaussian saturation. Slopes measured by finite differences on random surfaces must agree with the formulas within 5%; the printed values differ by less than 1%. For rough silicon inversion-layer values, the output gives a mean-square slope of about 0.14 with a circular cutoff at the surface site spacing. Other cutoff rules at the same spacing give 0.16 to 0.19.

## Numerical check

```python
# Mean-square slope of a rough interface z = h(r), r in the plane.
# Result under test: <|grad h|^2> = (1/2 pi) * integral of q^3 S(q) dq.
# For C(r) = Delta^2 exp(-r/Lambda), keeping only q < Q and with X = Q*Lambda,
#   <|grad h|^2> = (Delta/Lambda)^2 [sqrt(1+X^2) + 1/sqrt(1+X^2) - 2],
# which grows linearly with Q for X >> 1. For C = Delta^2 exp(-r^2/Lambda^2) the
# result is finite, 4 (Delta/Lambda)^2.
# Delta: rms height; Lambda: correlation length; S(q): transform of C(r).
# Tests use Delta = Lambda = 1; the example uses nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.special import j0

pi = np.pi


def spectrum_exp(q):
    return 2 * pi / (1 + q**2) ** 1.5


def spectrum_gauss(q):
    return pi * np.exp(-q**2 / 4)


def slope_exp(X):
    root = np.sqrt(1 + X**2)
    return root + 1 / root - 2


def slope_integral(spectrum, X):
    edges = [0.0] + [e for e in (3.0, 12.0, 40.0, 200.0) if e < X] + [X]
    return sum(quad(lambda q: q**3 * spectrum(q) / (2 * pi), lo, hi,
                    epsabs=1e-11, limit=300)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


# Spectra from the definition, by direct Hankel quadrature
for q in (0.3, 1.0, 5.0, 12.0):
    for corr, spec in ((lambda r: np.exp(-r), spectrum_exp),
                       (lambda r: np.exp(-r**2), spectrum_gauss)):
        direct = quad(lambda r: 2 * pi * r * j0(q * r) * corr(r), 0, 40,
                      epsabs=1e-11, limit=2000)[0]
        assert abs(direct - spec(q)) < 1e-8

# Cutoff formula, linear growth, and saturation for the Gaussian
for X in (0.5, 3.0, 16.0, 1000.0):
    assert abs(slope_integral(spectrum_exp, X) / slope_exp(X) - 1) < 1e-7
growth_exp = (slope_integral(spectrum_exp, 2000.0)
              - slope_integral(spectrum_exp, 1000.0)) / 1000.0
growth_gauss = (slope_integral(spectrum_gauss, 2000.0)
                - slope_integral(spectrum_gauss, 1000.0)) / 1000.0
gauss_total = slope_integral(spectrum_gauss, 1000.0)
assert abs(growth_exp - 1) < 1e-5 and abs(growth_gauss) < 1e-10
assert abs(gauss_total - 4) < 1e-8

# Height variance is finite; the part beyond the cutoff is 1/sqrt(1+X^2)
variance = quad(lambda q: q * spectrum_exp(q) / (2 * pi), 0, np.inf)[0]
assert abs(variance - 1) < 1e-7
for X in (2.0, 16.0):
    beyond = quad(lambda q: q * spectrum_exp(q) / (2 * pi), X, np.inf)[0]
    assert abs(beyond - 1 / np.sqrt(1 + X**2)) < 1e-7

# Mean-square height difference: spectral integral against 2[C(0)-C(a)]


def difference_exp(a):
    return -2 * np.expm1(-a)


for a in (0.2, 1.0):
    wave = sum(quad(lambda q: q * spectrum_exp(q) * j0(q * a) / (2 * pi),
                    lo, hi, epsabs=1e-10, limit=5000)[0]
               for lo, hi in ((0, 20), (20, 2000)))
    assert abs(2 * (variance - wave) - difference_exp(a)) < 1e-6

# Small-step limit: finite for the Gaussian, 2/a for the exponential
steps = np.array([0.5, 0.1, 0.01])
gauss_ratio = -2 * np.expm1(-steps**2) / steps**2
assert np.all(np.diff(gauss_ratio) > 0) and np.all(gauss_ratio < gauss_total / 2)
assert abs(gauss_ratio[-1] - gauss_total / 2) < 1e-3
assert abs(difference_exp(1e-4) / 1e-4 - 2) < 1e-3

# Line profile: |qx| < X with every qy kept


def line_density(qx):
    return quad(lambda qy: qx**2 * spectrum_exp(np.hypot(qx, qy)),
                -np.inf, np.inf)[0] / (2 * pi) ** 2


for X in (2.0, 10.0):
    strip = 2 * quad(line_density, 0, X)[0]
    assert abs(strip / (2 / pi * (X - np.arctan(X))) - 1) < 1e-5

# Random surfaces: slopes measured by differences in real space.
# Sampling scatter is near 1 percent, hence the 5 percent tolerance.
rng = np.random.default_rng(12)
points, side, surfaces = 1024, 50.0, 6
dx = side / points
freq = 2 * pi * np.fft.fftfreq(points, dx)
q_grid = np.hypot(freq[:, None], freq[None, :])
cutoffs = (4.0, 8.0, 16.0)
filters = [np.sqrt(spectrum_exp(q_grid)) * (q_grid < X) for X in cutoffs]
filters.append(np.sqrt(spectrum_gauss(q_grid)))
measured = np.zeros(4)
for _ in range(surfaces):
    noise = np.fft.fft2(rng.standard_normal((points, points)))
    for i, filt in enumerate(filters):
        h = np.fft.ifft2(noise * filt / dx).real
        for axis in (0, 1):
            near = np.roll(h, -1, axis) - np.roll(h, 1, axis)
            far = np.roll(h, -2, axis) - np.roll(h, 2, axis)
            measured[i] += np.mean(((8 * near - far) / (12 * dx))**2) / surfaces
expected = np.array([slope_exp(X) for X in cutoffs] + [4.0])
assert np.all(np.abs(measured / expected - 1) < 0.05)

# Worked example: rough values for a Si(001)/SiO2 inversion layer.
# Lambda is defined by exp(-r/Lambda); device fits often use
# exp(-sqrt(2) r/Lambda), and a Lambda quoted that way must be converted.
Delta, Lam = 0.2, 2.0                       # nm
a0 = const.physical_constants["lattice parameter of silicon"][0] * 1e9
a_s, layer = a0 / np.sqrt(2), a0 / 4        # nm
Q = pi / a_s
X = Q * Lam
scale = (Delta / Lam) ** 2
ms = scale * slope_exp(X)
rms = np.sqrt(ms)

print("Random surfaces, Delta = Lambda = 1: mean-square slope")
for X_c, m, e in zip(cutoffs, measured, expected):
    print(f" exponential, X = {X_c:4.0f}: measured {m:.3f}, formula {e:.3f}")
print(f" Gaussian, no cutoff: measured {measured[3]:.3f}, formula {expected[3]:.3f}")
print(f"Growth per unit X, 1000 to 2000: exponential {growth_exp:.5f}")
print(f"Growth per unit X, 1000 to 2000: Gaussian {growth_gauss:.5f}")
print(f"rms height Delta = {Delta:.2f} nm")
print(f"correlation length Lambda = {Lam:.2f} nm")
print(f"(Delta/Lambda)^2 = {scale:.4f}")
print(f"silicon lattice parameter = {a0:.4f} nm")
print(f"surface spacing a = {a_s:.4f} nm")
print(f"monolayer step = {layer:.4f} nm")
print(f"cutoff Q = pi/a = {Q:.3f} 1/nm")
print(f"X = Q Lambda = {X:.3f}")
print(f"mean-square slope, exponential = {ms:.4f}")
print(f"leading term Delta^2 Q/Lambda = {scale * X:.4f}")
print(f"rms slope = {rms:.3f}")
print(f"angle with that tangent = {np.degrees(np.arctan(rms)):.1f} deg")
print(f"height variance beyond Q = {100 / np.sqrt(1 + X**2):.2f} %")
print("Mean-square slope for cutoff pi/length:")
for factor in (4, 2, 1, 0.5, 0.1):
    X_c = pi * Lam / (factor * a_s)
    g = scale * slope_integral(spectrum_gauss, X_c)
    print(f" length {factor * a_s:.4f} nm: exponential "
          f"{scale * slope_exp(X_c):.4f}, Gaussian {g:.4f}")

# Other cutoff rules at the same atomic spacing
square = scale * 4 / (2 * pi) ** 2 * dblquad(
    lambda y, x: (x**2 + y**2) * spectrum_exp(np.hypot(x, y)),
    0, X, 0, X, epsabs=1e-6, epsrel=1e-6)[0]
D_site = Delta**2 * difference_exp(a_s / Lam)
strip = 2 * scale * 2 / pi * (X - np.arctan(X))
print("Same spacing, other cutoff rules, both axes summed:")
print(f" square zone = {square:.4f}")
print(f" line-profile rule = {strip:.4f}")
print(f" neighbour differences = {2 * D_site / a_s**2:.4f}")
print(f"mean-square neighbour height difference = {D_site:.5f} nm^2")
print(f"same in squared monolayer steps = {D_site / layer**2:.3f}")

# Area excess for Gaussian height statistics: |grad h|^2 is exponential
area = quad(lambda u: np.exp(-u) * (np.sqrt(1 + ms * u) - 1), 0, np.inf)[0]
print(f"area excess, small-slope = {100 * ms / 2:.2f} %")
print(f"area excess, full square root = {100 * area:.2f} %")

# Momentum transfers within one valley, for parabolic bands and with all
# electrons assumed to be in the lowest subband of the twofold valleys.
# The heavy-mass line is for the long axis of a fourfold valley, with its
# bottom placed at the same energy. Its share counts the full disc q < 2k,
# an upper bound for the ellipse of transfers within such a valley.
n_cm2, T, m_t, m_l = 1e13, 300.0, 0.19, 0.92
n = n_cm2 * 1e4
k_F = np.sqrt(4 * pi * n / 4)               # spin 2 times valley 2
mass = m_t * const.m_e
E_F = (const.hbar * k_F) ** 2 / (2 * mass)
kT = const.k * T
mu = kT * np.log(np.expm1(E_F / kT))
dos = 4 * mass / (2 * pi * const.hbar**2)
filled = dos * kT * quad(lambda e: 1 / (np.exp(e - mu / kT) + 1), 0, 60)[0]
assert abs(filled / n - 1) < 1e-7
E_hot = mu + kT * np.log(99.0)              # occupation 0.01
k_hot = np.sqrt(2 * mass * E_hot) / const.hbar
k_heavy = k_hot * np.sqrt(m_l / m_t)
print(f"sheet density = {n_cm2:.1e} cm^-2, temperature = {T:.0f} K")
print(f"masses: light {m_t:.2f}, heavy {m_l:.2f} electron masses")
print(f"Fermi energy at 0 K = {E_F / const.e:.4f} eV")
print(f"chemical potential at {T:.0f} K = {mu / const.e:.4f} eV")
print(f"energy of occupation 0.01 = {E_hot / const.e:.4f} eV")
print("Largest intravalley transfer 2k and share of mean-square slope below it:")
for name, k in (("Fermi level", k_F), ("thermal edge", k_hot),
                ("thermal edge, heavy mass", k_heavy)):
    window = 2 * k * 1e-9
    share = slope_exp(window * Lam) / slope_exp(X)
    print(f" {name}: {window:.3f} 1/nm, {100 * share:.1f} %")
print("every check passed")
```

Output:

```
Random surfaces, Delta = Lambda = 1: mean-square slope
 exponential, X =    4: measured 2.360, formula 2.366
 exponential, X =    8: measured 6.189, formula 6.186
 exponential, X =   16: measured 14.064, formula 14.094
 Gaussian, no cutoff: measured 4.005, formula 4.000
Growth per unit X, 1000 to 2000: exponential 1.00000
Growth per unit X, 1000 to 2000: Gaussian 0.00000
rms height Delta = 0.20 nm
correlation length Lambda = 2.00 nm
(Delta/Lambda)^2 = 0.0100
silicon lattice parameter = 0.5431 nm
surface spacing a = 0.3840 nm
monolayer step = 0.1358 nm
cutoff Q = pi/a = 8.181 1/nm
X = Q Lambda = 16.361
mean-square slope, exponential = 0.1445
leading term Delta^2 Q/Lambda = 0.1636
rms slope = 0.380
angle with that tangent = 20.8 deg
height variance beyond Q = 6.10 %
Mean-square slope for cutoff pi/length:
 length 1.5361 nm: exponential 0.0245, Gaussian 0.0368
 length 0.7681 nm: exponential 0.0636, Gaussian 0.0400
 length 0.3840 nm: exponential 0.1445, Gaussian 0.0400
 length 0.1920 nm: exponential 0.3077, Gaussian 0.0400
 length 0.0384 nm: exponential 1.6162, Gaussian 0.0400
Same spacing, other cutoff rules, both axes summed:
 square zone = 0.1644
 line-profile rule = 0.1891
 neighbour differences = 0.1895
mean-square neighbour height difference = 0.01398 nm^2
same in squared monolayer steps = 0.758
area excess, small-slope = 7.23 %
area excess, full square root = 6.79 %
sheet density = 1.0e+13 cm^-2, temperature = 300 K
masses: light 0.19, heavy 0.92 electron masses
Fermi energy at 0 K = 0.0630 eV
chemical potential at 300 K = 0.0606 eV
energy of occupation 0.01 = 0.1794 eV
Largest intravalley transfer 2k and share of mean-square slope below it:
 Fermi level: 1.121 1/nm, 6.0 %
 thermal edge: 1.892 1/nm, 15.0 %
 thermal edge, heavy mass: 4.163 1/nm, 45.0 %
every check passed
```
